# Direct Tunnelling Through SiO2: How Gate Current Depends on Oxide Thickness: verification in Python

```python
"""Direct tunnelling through an oxide with parabolic or Franz dispersion.

Result under test: at fixed oxide voltage V the current J falls one decade per
thickness ln(10)/(2<kbar>), about 2 angstrom for Si/SiO2-sized parameters.
kbar = decay constant averaged over the barrier, <> = current-weighted mean.
Symbols (atomic units inside the functions):
  E, k    total energy above emitter band edge, in-plane wavevector
  depth   energy distance below the local oxide conduction edge
  model   (oxide mass at conduction edge, oxide gap); infinite gap = parabolic
  ms, mu  electrode mass and Fermi energy;  d  oxide thickness
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.linalg import expm
from scipy.special import airy

HA = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10                      # angstrom
J_UNIT = pc['atomic unit of current'][0] / (A0 * 1e-8)**2   # A/cm^2

PHI, GAP, MU, VOX = 3.0 / HA, 9.0 / HA, 0.1 / HA, 1.0 / HA
MS = 0.3
PAR, FRANZ = (0.5, np.inf), (0.6, GAP)
MODELS = (('parabolic', PAR), ('Franz', FRANZ))


def local_mass(depth, model):
    return model[0] * (1 - depth / model[1])


def decay(depth, k, model):
    return np.sqrt(2 * local_mass(depth, model) * depth + k**2)


def franz_angle(depth, k, model):
    m, gap = model
    radius = np.sqrt(gap**2 / 4 + gap * k**2 / (2 * m))
    return np.arccos((gap / 2 - depth) / radius), radius


def mean_decay(E, k, V, model):
    """Closed form of the decay constant averaged over the barrier."""
    m, gap = model
    if np.isinf(gap):
        a = PHI - E + k**2 / (2 * m)
        return np.sqrt(2 * m) * 2 / (3 * V) * (a**1.5 - (a - V)**1.5)
    a1, radius = franz_angle(PHI - E, k, model)
    a2, _ = franz_angle(PHI - E - V, k, model)
    area = (a1 - np.sin(a1) * np.cos(a1)) - (a2 - np.sin(a2) * np.cos(a2))
    return np.sqrt(2 * m / gap) * radius**2 / (2 * V) * area


def velocities(E, k, V, ms):
    return (np.sqrt(2 * E / ms - (k / ms)**2),
            np.sqrt(2 * (E + V) / ms - (k / ms)**2))


def wkb_T(E, k, V, d, model, ms=MS):
    vl, vr = velocities(E, k, V, ms)
    near, far = PHI - E, PHI - E - V
    w1 = decay(near, k, model) / local_mass(near, model)
    w2 = decay(far, k, model) / local_mass(far, model)
    faces = 16 * vl * w1 * vr * w2 / ((vl**2 + w1**2) * (vr**2 + w2**2))
    return faces * np.exp(-2 * d * mean_decay(E, k, V, model))


def from_left_face(u, p, vl, vr):
    """Transmission when the outgoing wave on the right has unit amplitude."""
    incident = (u + p / (1j * vl)) / 2
    return vr / (vl * np.abs(incident)**2)


def exact_T(E, k, V, d, model, ms=MS, steps=300):
    """Integrate the envelope equation from right to left (Runge-Kutta)."""
    vl, vr = velocities(E, k, V, ms)

    def slope(x, u, p):
        depth = PHI - E - V * x / d
        m = local_mass(depth, model)
        return m * p, (2 * depth + k**2 / m) * u

    u = np.ones_like(E * k, dtype=complex)
    p = 1j * vr * u
    h = -d / steps
    for i in range(steps):
        x = d + i * h
        a1, b1 = slope(x, u, p)
        a2, b2 = slope(x + h / 2, u + h / 2 * a1, p + h / 2 * b1)
        a3, b3 = slope(x + h / 2, u + h / 2 * a2, p + h / 2 * b2)
        a4, b4 = slope(x + h, u + h * a3, p + h * b3)
        u = u + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        p = p + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    return from_left_face(u, p, vl, vr)


def airy_T(E, k, V, d, m, ms=MS):
    """Parabolic oxide in a uniform field, solved with Airy functions."""
    vl, vr = velocities(E, k, V, ms)
    field = V / d
    s = (2 * m * field)**(1 / 3)

    def matrix(depth):
        z = (2 * m)**(1 / 3) * field**(-2 / 3) * (depth + k**2 / (2 * m))
        ai, aip, bi, bip = airy(z)
        return np.array([[ai, bi], [-s * aip / m, -s * bip / m]])

    coef = np.linalg.solve(matrix(PHI - E - V), np.array([1, 1j * vr]))
    u, p = matrix(PHI - E) @ coef
    return from_left_face(u, p, vl, vr)


def multiband_T(E, k, V, d, model, ms=MS, slices=800):
    """Propagate s and p amplitudes of the multiband Hamiltonian."""
    m, gap = model
    P = np.sqrt(gap / (2 * m))
    vl, vr = velocities(E, k, V, ms)
    state = np.array([1, vr / (2 * P)], dtype=complex)
    h = d / slices
    for i in range(slices):
        depth = PHI - E - V * (1 - (i + 0.5) / slices)
        py_per_s = -P * k / (depth - gap)
        gen = np.array([[0, (depth - gap) / (1j * P)],
                        [(depth + P * k * py_per_s) / (1j * P), 0]])
        state = expm(-h * gen) @ state
    return from_left_face(state[0], 2j * P * state[1], vl, vr)


def multiband_decay(depth, k, model):
    """Decay constant from the complex wavevectors of the 3x3 matrix."""
    m, gap = model
    P = np.sqrt(gap / (2 * m))
    rest = np.array([[depth, 0, P * k], [0, depth - gap, 0],
                     [P * k, 0, depth - gap]])
    coupling = np.array([[0, P, 0], [P, 0, 0], [0, 0, 0]])
    inverse_kx = np.linalg.eigvals(-np.linalg.solve(rest, coupling))
    kx = 1 / inverse_kx[np.argmax(np.abs(inverse_kx))]
    assert abs(kx.real) < 1e-8 * abs(kx)
    return abs(kx.imag)


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


X, W = unit_gauss(14)
XA, XB = np.meshgrid(X, X, indexing='ij')
WW = np.outer(W, W)


def current_kspace(T, V, d, model, ms=MS):
    """Definition: flux of all right-moving electrons in the Fermi sphere."""
    kf = np.sqrt(2 * ms * MU)
    q, c = kf * XA, XB
    t = T(q**2 / (2 * ms), q * np.sqrt(1 - c**2), V, d, model, ms)
    return np.sum(WW * kf * q**3 * c / ms * t) / (2 * np.pi**2)


def current_energy(V, d, model, ms=MS):
    """Energy-variable formula; also the current-weighted mean decay."""
    E = MU * XA**2
    k = np.sqrt(2 * ms * E * (1 - XB**2))
    jac = 2 * MU * XA * 2 * E * XB
    part = WW * jac * wkb_T(E, k, V, d, model, ms) * ms / (2 * np.pi**2)
    return part.sum(), np.sum(part * mean_decay(E, k, V, model)) / part.sum()


def decade(V, model, ms=MS):
    """Decade thickness in angstrom from currents at 14 and 16 angstrom."""
    j1, j2 = (current_kspace(exact_T, V, t / A0, model, ms) for t in (14, 16))
    return 2 / np.log10(j1 / j2)


# ---- tests of dispersion and averaged decay constant
P = np.sqrt(GAP / (2 * FRANZ[0]))
top = np.linalg.eigvalsh([[0, P * 0.01], [P * 0.01, -GAP]])[-1]
assert abs(top / (0.01**2 / (2 * FRANZ[0])) - 1) < 1e-3   # quartic term
xg, wg = unit_gauss(30)
Et = 0.7 * MU
kt = np.sqrt(2 * MS * 0.3 * Et)
for name, model in MODELS:
    depths = PHI - Et - VOX * xg
    if name == 'Franz':
        values = np.array([multiband_decay(D, kt, model) for D in depths])
    else:
        values = decay(depths, kt, model)
    assert abs(wg @ values / mean_decay(Et, kt, VOX, model) - 1) < 1e-8

# ---- tests of transmission
d15 = 15 / A0
ref = airy_T(Et, kt, VOX, d15, PAR[0])
assert abs(exact_T(Et, kt, VOX, d15, PAR) / ref - 1) < 1e-5
ref = multiband_T(Et, kt, VOX, d15, FRANZ)
assert abs(exact_T(Et, kt, VOX, d15, FRANZ) / ref - 1) < 1e-4  # slicing error
for name, model in MODELS:
    dev = [abs(exact_T(Et, kt, VOX, t / A0, model, steps=1600)
               / wkb_T(Et, kt, VOX, t / A0, model) - 1) for t in (40, 80)]
    assert dev[1] < 0.6 * dev[0] and dev[1] < 0.01

print(f"barrier {PHI*HA:.1f} eV, oxide gap {GAP*HA:.1f} eV")
print(f"Fermi energy {MU*HA:.1f} eV, oxide drop {VOX*HA:.1f} V")
print(f"masses (m_e): electrode {MS}, parabolic {PAR[0]}, Franz {FRANZ[0]}")
print(f"face depths at Fermi level: {(PHI-MU)*HA:.2f}, "
      f"{(PHI-MU-VOX)*HA:.2f} eV")
for depth in (PHI - MU, PHI - MU - VOX):
    print(f"Franz angle at depth {depth*HA:.2f} eV: "
          f"{franz_angle(depth, 0.0, FRANZ)[0]:.4f} rad")
kbar = {}
for name, model in MODELS:
    kbar[name] = mean_decay(MU, 0.0, VOX, model)
    k1, k2 = decay(PHI - MU, 0, model), decay(PHI - MU - VOX, 0, model)
    print(f"{name}: kappa at faces {k1/A0:.4f}, {k2/A0:.4f} 1/angstrom")
    print(f"{name}: mean kappa {kbar[name]/A0:.4f} 1/angstrom")
    print(f"{name}: hand estimate of decade thickness "
          f"{np.log(10)/(2*kbar[name])*A0:.3f} angstrom")
    te = exact_T(MU, 0.0, VOX, d15, model)
    tw = wkb_T(MU, 0.0, VOX, d15, model)
    print(f"{name}: exponent 2*kbar*d at 15 angstrom {2*kbar[name]*d15:.3f}")
    print(f"{name}: T at 15 angstrom: integrated {te:.3e}, WKB {tw:.3e}")

# ---- currents, slope law and decade thickness
thick = np.arange(10, 21, 2)
table = {}
main = {}
for name, model in MODELS:
    jw, mean_k = current_energy(VOX, d15, model)
    assert abs(current_kspace(wkb_T, VOX, d15, model) / jw - 1) < 1e-5
    step = 0.01
    jp = current_kspace(wkb_T, VOX, d15 + step, model)
    jm = current_kspace(wkb_T, VOX, d15 - step, model)
    assert abs(-np.log(jp / jm) / (2 * step) / (2 * mean_k) - 1) < 1e-4
    je = current_kspace(exact_T, VOX, d15, model)
    assert abs(je / jw - 1) < 0.1
    law = np.log(10) / (2 * mean_k) * A0
    main[name] = decade(VOX, model)
    assert abs(main[name] / law - 1) < 0.02       # WKB corrections
    assert abs(2 / main[name] - 1) < 0.15         # one decade per 2 angstrom
    table[name] = np.array([current_kspace(exact_T, VOX, t / A0, model)
                            for t in thick])
    local = 2 / np.log10(table[name][:-1] / table[name][1:])
    assert np.ptp(local) / local.mean() < 0.03
    print(f"{name}: J(15 angstrom) integrated/WKB ratio {je/jw:.4f}")
    print(f"{name}: decade thickness from slope law {law:.3f} angstrom")
    print(f"{name}: decade thickness from currents {main[name]:.3f} angstrom"
          f" = {main[name]/10:.4f} nm")
    print(f"{name}: decades per 2 angstrom {2/main[name]:.3f}, "
          f"factor per 1 angstrom {10**(1/main[name]):.2f}")
    print(f"{name}: range of decade thickness, 10-20 angstrom: "
          f"{local.min():.3f} to {local.max():.3f} angstrom")
for i, t in enumerate(thick):
    print(f"d = {t} angstrom: J parabolic {table['parabolic'][i]*J_UNIT:.3e}, "
          f"Franz {table['Franz'][i]*J_UNIT:.3e} A/cm^2")

# ---- dependence on voltage, electrode mass and oxide mass
sweep = []
for volts in (0.5, 1.0, 1.5, 2.0):
    sweep.append([decade(volts / HA, model) for _, model in MODELS])
    print(f"oxide drop {volts:.1f} V: decade thickness parabolic "
          f"{sweep[-1][0]:.3f}, Franz {sweep[-1][1]:.3f} angstrom")
assert np.all(np.diff(np.array(sweep), axis=0) > 0)
for name, model in MODELS:
    heavy = decade(VOX, model, 2 * MS)
    gain = (current_kspace(exact_T, VOX, d15, model, 2 * MS)
            / current_kspace(exact_T, VOX, d15, model))
    assert abs(heavy / main[name] - 1) < 0.02 and gain > 1.2
    print(f"{name}, electrode mass doubled: J(15 angstrom) x {gain:.3f}, "
          f"decade {heavy:.3f} angstrom")
same = decade(VOX, (PAR[0], GAP))
assert same > main['parabolic']
print(f"Franz with the parabolic mass: decade thickness {same:.3f} angstrom")
equal_mass = FRANZ[0] * (kbar['parabolic'] / kbar['Franz'])**2
midpoint = PAR[0] / (1 - (PHI - MU - VOX / 2) / GAP)
assert abs(equal_mass / midpoint - 1) < 0.01
check = decade(VOX, (equal_mass, GAP))
assert abs(check / main['parabolic'] - 1) < 0.02
print(f"Franz mass for equal mean kappa: {equal_mass:.4f} m_e, "
      f"mean-depth estimate {midpoint:.4f} m_e")
print(f"decade thickness with that Franz mass: {check:.3f} angstrom")
print("verified")
```

Printed output:

```
barrier 3.0 eV, oxide gap 9.0 eV
Fermi energy 0.1 eV, oxide drop 1.0 V
masses (m_e): electrode 0.3, parabolic 0.5, Franz 0.6
face depths at Fermi level: 2.90, 1.90 eV
Franz angle at depth 2.90 eV: 1.2073 rad
Franz angle at depth 1.90 eV: 0.9548 rad
parabolic: kappa at faces 0.6169, 0.4993 1/angstrom
parabolic: mean kappa 0.5602 1/angstrom
parabolic: hand estimate of decade thickness 2.055 angstrom
parabolic: exponent 2*kbar*d at 15 angstrom 16.806
parabolic: T at 15 angstrom: integrated 9.180e-08, WKB 9.117e-08
Franz: kappa at faces 0.5564, 0.4858 1/angstrom
Franz: mean kappa 0.5247 1/angstrom
Franz: hand estimate of decade thickness 2.194 angstrom
Franz: exponent 2*kbar*d at 15 angstrom 15.741
Franz: T at 15 angstrom: integrated 2.433e-07, WKB 2.408e-07
parabolic: J(15 angstrom) integrated/WKB ratio 1.0068
parabolic: decade thickness from slope law 2.036 angstrom
parabolic: decade thickness from currents 2.035 angstrom = 0.2035 nm
parabolic: decades per 2 angstrom 0.983, factor per 1 angstrom 3.10
parabolic: range of decade thickness, 10-20 angstrom: 2.034 to 2.036 angstrom
Franz: J(15 angstrom) integrated/WKB ratio 1.0104
Franz: decade thickness from slope law 2.177 angstrom
Franz: decade thickness from currents 2.176 angstrom = 0.2176 nm
Franz: decades per 2 angstrom 0.919, factor per 1 angstrom 2.88
Franz: range of decade thickness, 10-20 angstrom: 2.175 to 2.177 angstrom
d = 10 angstrom: J parabolic 2.972e+02, Franz 5.613e+02 A/cm^2
d = 12 angstrom: J parabolic 3.090e+01, Franz 6.752e+01 A/cm^2
d = 14 angstrom: J parabolic 3.215e+00, Franz 8.130e+00 A/cm^2
d = 16 angstrom: J parabolic 3.347e-01, Franz 9.794e-01 A/cm^2
d = 18 angstrom: J parabolic 3.485e-02, Franz 1.180e-01 A/cm^2
d = 20 angstrom: J parabolic 3.629e-03, Franz 1.423e-02 A/cm^2
oxide drop 0.5 V: decade thickness parabolic 1.937, Franz 2.109 angstrom
oxide drop 1.0 V: decade thickness parabolic 2.035, Franz 2.176 angstrom
oxide drop 1.5 V: decade thickness parabolic 2.153, Franz 2.264 angstrom
oxide drop 2.0 V: decade thickness parabolic 2.299, Franz 2.381 angstrom
parabolic, electrode mass doubled: J(15 angstrom) x 1.239, decade 2.029 angstrom
Franz, electrode mass doubled: J(15 angstrom) x 1.218, decade 2.169 angstrom
Franz with the parabolic mass: decade thickness 2.382 angstrom
Franz mass for equal mean kappa: 0.6840 m_e, mean-depth estimate 0.6818 m_e
decade thickness with that Franz mass: 2.039 angstrom
verified
```
